# Many-body localisation temperature: a solvable decay tree

**General statement.** Localised electrons have level spacing $\delta_\zeta$ in one localisation volume and interaction matrix elements $\lambda\delta_\zeta$, with $\lambda\ll1$. With no phonons, the self-consistent Born analysis of Basko, Aleiner and Altshuler gives $\sigma=0$ below

$$k_BT_c\sim\frac{\delta_\zeta}{\lambda\ln(1/\lambda)} .$$

The model below has a definite prefactor of its own and shows where the logarithm comes from.

## 1. Model

Setting: a model electron system of the kind of insulating amorphous InO$_x$ in a magnetic field. Premises:

- The electrons are spin-polarised, so each localised level holds one electron.
- The density of states $\nu$ is constant, so $\delta_\zeta=1/(\nu\zeta^3)$, with $\zeta$ the localisation length.
- An excitation decays by moving to another level while a partner electron hops between two levels close in energy.
- Each such channel has matrix element $V=\lambda\delta_\zeta$ and an energy mismatch $\varepsilon$ uniform in $(-\delta_\zeta,\delta_\zeta)$.
- One excitation of the final state continues the decay, with fresh, independent mismatches. The decays form a tree.

**Number of channels.** The partner's initial level must be full and its final level empty. With both Fermi factors taken at the same energy, the mean number is

$$N=\int\frac{d\xi}{\delta_\zeta}\,f(1-f)=\frac{k_BT}{\delta_\zeta}.$$

The actual number at each node is an independent random integer, $\lfloor N\rfloor$ or $\lfloor N\rfloor+1$, with mean $N$.

**Born equation.** Let $\Gamma$ be the half-width of a level: its amplitude decays as $e^{-\Gamma t/\hbar}$. A bath adds a half-width $\eta$ to every final state, and $\eta\to0$ at the end. Then $\Gamma=-\mathrm{Im}\sum_j V^2/[\varepsilon_j+i(\Gamma_j+\eta)]$, or

$$\Gamma=\sum_j\frac{V^2(\Gamma_j+\eta)}{\varepsilon_j^2+(\Gamma_j+\eta)^2}\;\le\;\sum_j\frac{V^2}{\varepsilon_j^2}(\Gamma_j+\eta).$$

The tree ends at depth $n$ with $\Gamma=0$. The bounds below do not depend on $n$.

## 2. Below $T_c$: the width vanishes

The mean of $V^2/\varepsilon^2$ diverges, so take a fractional moment. Let $0<x<1$ and $s=x/2$. With $u=|\varepsilon|/\delta_\zeta$,

$$\left\langle\left(\frac{V^2}{\varepsilon^2}\right)^{s}\right\rangle=\int_0^1\left(\frac{\lambda}{u}\right)^{x}du=\frac{\lambda^x}{1-x}.$$

For $0<s<1$ and $a_j\ge0$, $(\sum_j a_j)^s\le\sum_j a_j^s$. Hence

$$\langle\Gamma^s\rangle\le q(x)\left[\eta^s+\langle\Gamma_j^s\rangle\right],\qquad q(x)=\frac{N\lambda^x}{1-x}.$$

If $q<1$, iteration from the leaves gives a geometric series:

$$\langle\Gamma^s\rangle\le\eta^s\,\frac{q}{1-q}.$$

Choose $x$ to minimise $q$. Setting $d\ln q/dx=0$ gives

$$\ln\lambda+\frac1{1-x}=0\quad\Rightarrow\quad x_*=1-\frac1{\ln(1/\lambda)} .$$

This lies in $(0,1)$ for $\lambda<1/e$, which is assumed from here on. It is a minimum because $d^2\ln q/dx^2=1/(1-x)^2>0$. Since $\lambda^{x_*}=e\lambda$,

$$q(x_*)=N\,e\,\lambda\ln(1/\lambda)=\frac{T}{T_c},\qquad \boxed{k_BT_c=\frac{\delta_\zeta}{e\,\lambda\ln(1/\lambda)}}$$

For $T<T_c$, Markov's inequality with $s_*=x_*/2$ gives

$$P(\Gamma>g)\le p(g)=\left(\frac{\eta}{g}\right)^{s_*}\frac{T/T_c}{1-T/T_c}.$$

At fixed $g>0$ this goes to zero with $\eta$.

**Conductivity.** Let the current cross a long chain of localisation volumes in series, with independent widths $\Gamma_i$ and conductances $a\Gamma_i$. By the law of large numbers the conductance times the number of volumes tends to

$$\frac{a}{\langle1/\Gamma\rangle}\le\frac{a\,g}{1-p(g)}\quad\text{whenever } p(g)<1 .$$

Let $\eta\to0$, then $g\to0$: $\sigma=0$ for $T<T_c$.

## 3. Above $T_c$: zero width is unstable

For small widths, linearise the Born equation. A small width at depth $n$ reaches the root multiplied by a product of factors $V^2/\varepsilon^2$, one product for each path.

The function $\lambda\ln(1/\lambda)$ rises up to $\lambda=1/e$, where it equals $1/e$. So $N>1$ at and above $T_c$, and the tree never dies out. Biggins' theorem for branching random walks then applies: the largest path product grows as $e^{vn}$ to leading exponential order, with

$$v=2\min_{0<x<1}\frac{\ln q(x)}{x}.$$

For $T>T_c$, $q(x)\ge T/T_c>1$ at every $x$, and $x<1$. Therefore $v>2\ln(T/T_c)>0$. Small widths grow, and $\Gamma=0$ is unstable. The two sections together make $T_c$ the stability limit of the localised solution.

## 4. Numbers

Assumed parameters of the model: $\nu=$ 10²¹ eV$^{-1}$cm$^{-3}$, $\zeta=$ 20 nm, $\lambda=$ 0.05.

| Quantity | Value |
|---|---|
| $\delta_\zeta$ | 0.125 meV |
| $x_*$ | 0.666 |
| channels at $T_c$, $N_c=k_BT_c/\delta_\zeta$ | 2.46 |
| $T_c$ | 3.56 K |
| $v$ at $T=2T_c$ | 1.95 per generation |

*Below.* At $T=T_c/2$ and $\eta/g=$ 10⁻¹², the probability that $\Gamma$ exceeds $g$ is at most 1.0 × 10⁻⁴.

*Field.* Let the field change $\zeta$ at fixed $\nu$ and $\lambda$. Then $T_c\propto\zeta^{-3}$. A field that raises $\zeta$ to an assumed 25 nm lowers $T_c$ to 1.82 K.

## 5. Comparison with the general statement

**Same law.** The model has the general dependence on $\delta_\zeta$ and $\lambda$, with prefactor $1/e$.

**Origin of the logarithm.** Call a channel resonant if $|\varepsilon|<V$; this has probability $\lambda$. Asking for one resonance per level, $N\lambda=1$, gives the estimate $k_BT=\delta_\zeta/\lambda$, without a logarithm. At the true threshold the mean number of resonances is

$$N_c\lambda=\frac{1}{e\ln(1/\lambda)}<1,$$

here 0.123. The instability comes from products along many-step paths, and the minimisation over $x$ turns these into the factor $e\ln(1/\lambda)$.

| $\lambda$ (assumed) | estimate $1/\lambda$ | model $k_BT_c/\delta_\zeta$ |
|---|---|---|
| 0.01 | 100 | 7.99 |
| 0.05 | 20.0 | 2.46 |
| 0.1 | 10.0 | 1.60 |

**The prefactor depends on the model.** Let all three excitations of each final state carry independent widths, which add. Then $q$ becomes $3N\lambda^x/(1-x)$. The minimum stays at $x_*$, and

$$k_BT_c=\frac{\delta_\zeta}{3e\,\lambda\ln(1/\lambda)} .$$

For $3e\lambda\ln(1/\lambda)<1$ there is still more than one channel per level at threshold, and both stability arguments carry over. The number in front changes; the combination $\lambda\ln(1/\lambda)$ does not.